**Binned polarizability: error law, limits and a water example**

The program tests the replacement of each transition of energy ε by two weighted triangular functions on a grid of spacing h, followed by a closed-form Hilbert transform. With θ the fractional position of ε between its nodes and K the time-ordered kernel with broadening η, the leading error on a uniform grid is h²[1/12 + θ(1−θ)/2] ∂²K/∂ε². It asserts that the closed form agrees with numerical quadrature, that the error law holds at four values of θ and on average, and that the resonant error stays below 5h²/(12η³) in 400 random cases. Further assertions cover the moments of the binned distribution, first-order error at an abrupt change of spacing, second-order error on a graded grid, and the η → 0⁺ limit for a dense Gaussian spectrum. For water (PBE/def2-SVP, oxygen 1s left out of the transitions), binned results are compared with direct sums over the same transitions. At h = 0.05 eV, with nodes at integer multiples of h, the relative error of the static polarizability is 3.8×10⁻⁶, while the largest real-axis error for η = 0.5 eV is 0.3% of the peak. The error in the screened interaction agrees with first-order propagation of the same law, within the asserted 10%, at all four frequencies examined on the grid h = 0.025 eV.

## Numerical verification

```python
"""Binned polarizability: result under test.

A transition of energy e contributes K = 1/(zp - e) + 1/(zm - e) to the
time-ordered polarizability, with zp = w + i*eta and zm = -w + i*eta
(zp = iu, zm = -iu on the imaginary axis). Its weight is shared between the two
neighbouring nodes of a grid (fractions 1-theta and theta), each node carries a
normalised triangular function (hat), and the hats are Hilbert transformed in
closed form. On a uniform grid of spacing h the error is
    h^2 * (1/12 + theta*(1-theta)/2) * d2K/de2  + higher orders.
Energies are in eV unless a name says otherwise.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import wofz
from pyscf import gto, dft, df, lib

HARTREE = physical_constants['Hartree energy in eV'][0]
BOHR = physical_constants['Bohr radius'][0] * 1e10


def hat_hilbert(z, nodes):
    """Integral of hat(x)/(z-x) for all interior hats; rows follow z."""
    d = np.atleast_1d(np.asarray(z, dtype=complex))[:, None] - nodes
    g = d * np.log(np.where(d == 0, 1.0, d))
    return np.diff(np.diff(g, axis=1) / np.diff(nodes), axis=1)


def hat_areas(nodes):
    return (nodes[2:] - nodes[:-2]) / 2


def hat_weights(energies, nodes):
    """Weights of each transition on the interior nodes, and theta."""
    e = np.atleast_1d(energies)
    left = np.searchsorted(nodes, e, side='right') - 1
    theta = (e - nodes[left]) / (nodes[left + 1] - nodes[left])
    w = np.zeros((len(e), len(nodes)))
    rows = np.arange(len(e))
    w[rows, left] = 1 - theta
    w[rows, left + 1] = theta
    assert np.all(w[:, 0] == 0) and np.all(w[:, -1] == 0)
    return w[:, 1:-1], theta


def transfer(zp, zm, nodes):
    return (hat_hilbert(zp, nodes) + hat_hilbert(zm, nodes)) / hat_areas(nodes)


def kernel(zp, zm, e):
    zp, zm = np.atleast_1d(zp)[:, None], np.atleast_1d(zm)[:, None]
    return 1 / (zp - e) + 1 / (zm - e)


def kernel_curvature(zp, zm, e):
    zp, zm = np.atleast_1d(zp)[:, None], np.atleast_1d(zm)[:, None]
    return 2 / (zp - e)**3 + 2 / (zm - e)**3


def resonant_binned(z, e, nodes):
    w, _ = hat_weights(e, nodes)
    return (hat_hilbert(z, nodes) / hat_areas(nodes) @ w.T)[0, 0]


def local_grid(e, h, theta):
    return e + h * (np.arange(-3, 5) - theta)


# --- closed form of the hat transform against quadrature, unequal panels
a, b, c = 1.0, 1.3, 2.1
tri = np.array([a, b, c])


def hat(x):
    return (x - a) / (b - a) if x < b else (c - x) / (c - b)


for z in (1.6 + 0.2j, -0.7 + 0.1j, 0.9j, -0.9j):
    re = quad(lambda x: (hat(x) / (z - x)).real, a, c, points=[b])[0]
    im = quad(lambda x: (hat(x) / (z - x)).imag, a, c, points=[b])[0]
    assert abs(hat_hilbert(z, tri)[0, 0] - (re + 1j * im)) < 1e-9
w0 = 1.7
principal = (quad(lambda x: hat(x) / (w0 - x), a, b)[0]
             - quad(lambda x: (c - x) / (c - b), b, c,
                    weight='cauchy', wvar=w0)[0])
limit = hat_hilbert(complex(w0, 0.0), tri)[0, 0]
assert abs(limit - (principal - 1j * np.pi * hat(w0))) < 1e-8

# --- hand example: one transition on a uniform grid
e1, h1, eta, w1 = 7.53, 0.2, 0.5, 7.0
zp1, zm1 = w1 + 1j * eta, -w1 + 1j * eta
nodes = h1 * np.arange(0, 61)
wt, th = hat_weights(e1, nodes)
used = np.flatnonzero(wt[0])
H1 = transfer(zp1, zm1, nodes)[0]
K_bin, K_dir = H1 @ wt[0], kernel(zp1, zm1, e1)[0, 0]
law1 = (h1**2 * (1 / 12 + th[0] * (1 - th[0]) / 2)
        * kernel_curvature(zp1, zm1, e1)[0, 0])
print(f"Single transition: energy {e1} eV, h {h1} eV, eta {eta} eV, w {w1} eV")
for j in used:
    print(f"  node {nodes[j+1]:.1f} eV: weight {wt[0, j]:.2f}, "
          f"H = {H1[j]:.5f} 1/eV")
print(f"  binned K {K_bin:.5f}, direct K {K_dir:.5f} 1/eV")
print(f"  error {K_bin-K_dir:.5f}, leading law {law1:.5f} 1/eV")

# --- leading error law, for hats and for nodal kernel values
h = 0.01
for theta in (0.0, 0.3, 0.5, 0.8):
    g = local_grid(e1, h, theta)
    w, _ = hat_weights(e1, g)
    curv = kernel_curvature(zp1, zm1, e1)[0, 0]
    exact = kernel(zp1, zm1, e1)[0, 0]
    err = (transfer(zp1, zm1, g) @ w.T)[0, 0] - exact
    coef = err / (h**2 * curv)
    assert abs(coef - (1 / 12 + theta * (1 - theta) / 2)) < 3e-3
    nodal = (kernel(zp1, zm1, g[1:-1]) @ w.T)[0, 0] - exact
    assert abs(nodal / (h**2 * curv) - theta * (1 - theta) / 2) < 3e-3
    print(f"  theta {theta:.1f}: error/(h^2 K'') = {coef.real:.4f} (h {h} eV)")
errs = []
for theta in (np.arange(50) + 0.5) / 50:
    g = local_grid(e1, h, theta)
    w, _ = hat_weights(e1, g)
    errs.append((transfer(zp1, zm1, g) @ w.T)[0, 0] - exact)
mean_coef = np.mean(errs) / (h**2 * curv)
assert abs(mean_coef - 1 / 6) < 2e-3
print(f"  mean over theta: {mean_coef.real:.4f}")

# --- rigorous bound of the resonant part, and its sharpness
rng = np.random.default_rng(4)
for _ in range(400):
    hh, et = rng.uniform(0.05, 1.5), 0.5
    z = e1 + rng.uniform(-3, 3) + 1j * et
    g = local_grid(e1, hh, rng.uniform(0.01, 0.99))
    err = abs(resonant_binned(z, e1, g) - 1 / (z - e1))
    assert err <= 5 * hh**2 / (12 * et**3) * (1 + 1e-9)
z = e1 + 1j * eta
sharp = (abs(resonant_binned(z, e1, local_grid(e1, h, 0.5)) - 1 / (z - e1))
         / (5 * h**2 / (12 * eta**3)))
assert 0.98 < sharp <= 1
print(f"Worst-case error / bound at h {h} eV: {sharp:.4f}")
print(f"h/eta for a 1 percent peak bound: {np.sqrt(0.01*12/5):.3f}")

# --- moments of the piecewise linear spectral function (Simpson is exact)
for theta in (0.0, 0.35, 0.5):
    g = local_grid(e1, 0.2, theta)
    w, _ = hat_weights(e1, g)
    s = np.concatenate(([0], w[0] / hat_areas(g), [0]))
    mid, smid = (g[1:] + g[:-1]) / 2, (s[1:] + s[:-1]) / 2

    def moment(f):
        return np.sum(np.diff(g) / 6 * (f(g[:-1]) * s[:-1]
                      + 4 * f(mid) * smid + f(g[1:]) * s[1:]))
    assert abs(moment(lambda x: 1 + 0 * x) - 1) < 1e-12
    assert abs(moment(lambda x: x) - e1) < 1e-11
    spread = moment(lambda x: (x - e1)**2)
    assert abs(spread - 0.04 * (1 / 6 + theta * (1 - theta))) < 1e-12

# --- unequal spacing: abrupt change is first order, smooth grading second
slope = 1 / (z - 0.53 - e1)**2
z = z - 0.53
abrupt, graded = [], []
for k in (0.004, 0.002):
    g = e1 + k * np.array([-2.0, -1.0, 0.0, 2.0, 4.0])
    abrupt.append(resonant_binned(z, e1, g) - 1 / (z - e1))
for k in (0.02, 0.01):
    xi = 6 + k * np.arange(-3, 4)
    g = xi + 0.02 * xi**2
    graded.append(resonant_binned(z, g[3], g) - 1 / (z - g[3]))
assert abs(abrupt[1] / (slope * 0.002 / 3) - 1) < 0.03
r_abrupt, r_graded = abs(abrupt[0] / abrupt[1]), abs(graded[0] / graded[1])
assert abs(r_abrupt - 2) < 0.1 and abs(r_graded - 4) < 0.1
print(f"Error ratio on halving h: abrupt {r_abrupt:.3f}, graded {r_graded:.3f}")

# --- dense spectrum (unit Gaussian, width 1 eV, centre 10 eV), eta -> 0+
h = 0.1
g = h * np.arange(0, 201)
x, q = np.polynomial.legendre.leggauss(8)
u, q = (x + 1) / 2, q / 2
dens = np.exp(-(g[:-1, None] + h * u - 10)**2 / 2) / np.sqrt(2 * np.pi)
s = (dens @ (q * u))[:-1] + (dens @ (q * (1 - u)))[1:]
print("Dense Gaussian spectrum, eta = 0+, h 0.1 eV: error/(h^2 R'')")
for label, w, c_im in (("node", g[106], 1 / 12),
                       ("midpoint", g[106] + h / 2, 5 / 24)):
    t = (w - 10) / np.sqrt(2)
    f = wofz(t)
    f2 = -2 * f - 2 * t * (-2 * t * f + 2j / np.sqrt(np.pi))
    pref = -1j * np.sqrt(np.pi / 2)
    err = (hat_hilbert(complex(w, 0.0), g) @ s)[0] - pref * f
    curv = pref * f2 / 2
    cr, ci = err.real / (h**2 * curv.real), err.imag / (h**2 * curv.imag)
    assert abs(cr - 1 / 6) < 0.01 and abs(ci - c_im) < 0.01
    print(f"  {label}: real {cr:.4f}, imaginary {ci:.4f}")

# --- at a single pole, eta = 0+, the binned peak grows as 1/h
peak = [-resonant_binned(complex(e1, 0.0), e1, local_grid(e1, k, 0.0)).imag
        for k in (0.2, 0.1)]
assert abs(peak[1] / peak[0] - 2) < 1e-6
print(f"Single pole on a node, eta = 0+: peak {peak[0]:.2f} (h 0.2 eV), "
      f"{peak[1]:.2f} (h 0.1 eV) 1/eV")

# --- loss of digits far from the hats, against the multipole series
far = 1e4j
d = far - g[1:-1]
series = 1 / d + h**2 / 6 / d**3
loss = np.max(abs(hat_hilbert(far, g)[0] / h - series) / abs(series))
assert 1e-9 < loss < 1e-3
print(f"Rounding loss at |z| = 10000 eV, h 0.1 eV: relative {loss:.0e}")

# --- operation counts per matrix element, round parameters
nt, nb, nw = 10**6, 1000, 200
direct_ops, binned_ops = nt * nw, 2 * nt + nb * nw
print(f"Counts: {nt} transitions, {nb} bins, {nw} frequencies: "
      f"direct {direct_ops:.1e}, binned {binned_ops:.1e}, "
      f"ratio {direct_ops/binned_ops:.0f}")

# --- water, PBE/def2-SVP, oxygen 1s left out of the transitions
bond, angle = 0.96, 104.5
half = np.radians(angle / 2)
mol = gto.M(atom=[['O', (0, 0, 0)],
                  ['H', (0, bond * np.sin(half), bond * np.cos(half))],
                  ['H', (0, -bond * np.sin(half), bond * np.cos(half))]],
            basis='def2-svp', unit='Angstrom', verbose=0)
mf = dft.RKS(mol)
mf.xc = 'pbe'
mf.conv_tol = 1e-10
mf.kernel()
assert mf.converged
occ, vir = mf.mo_coeff[:, 1:5], mf.mo_coeff[:, 5:]
eps = mf.mo_energy * HARTREE
trans = (eps[None, 5:] - eps[1:5, None]).ravel()
dip = np.einsum('xmn,mi,na->xia', mol.intor('int1e_r'), occ, vir)
strength = 2 / 3 * np.sum(dip.reshape(3, -1)**2, axis=0) * HARTREE * BOHR**3
chol = lib.unpack_tril(df.incore.cholesky_eri(mol, auxbasis='def2-svp-ri'))
B = np.einsum('Pmn,mi,na->iaP', chol, occ, vir, optimize=True)
B = B.reshape(len(trans), -1)
homo = mf.mo_coeff[:, 4]
L = np.einsum('Pmn,m,n->P', chol, homo, homo, optimize=True)
print(f"Water: O-H {bond} angstrom, angle {angle} degrees, PBE/def2-SVP")
print(f"  transitions {len(trans)}, lowest {trans.min():.3f} eV, "
      f"highest {trans.max():.2f} eV, fitting functions {B.shape[1]}")


def grid_for(h):
    return h * np.arange(0, int(trans.max() / h) + 4)


freq = np.linspace(0, 40, 401)
zp, zm = freq + 1j * eta, -freq + 1j * eta
alpha = -kernel(zp, zm, trans) @ strength
alpha0 = (-kernel(0j, 0j, trans) @ strength)[0].real
top = np.argmax(abs(alpha))
print(f"  static polarizability {alpha0:.5f} angstrom^3 "
      f"= {alpha0/BOHR**3:.4f} bohr^3")
print(f"  largest |alpha| on 0-40 eV, eta {eta} eV: {abs(alpha[top]):.4f} "
      f"angstrom^3 at {freq[top]:.1f} eV")
print("  relative errors: static, its leading law, real-axis maximum/peak")
for h in (0.4, 0.2, 0.1, 0.05):
    g = grid_for(h)
    w, th = hat_weights(trans, g)
    binned = w.T @ strength
    coef = h**2 * (1 / 12 + th * (1 - th) / 2)
    err0 = (-transfer(0j, 0j, g) @ binned)[0].real - alpha0
    law0 = (-kernel_curvature(0j, 0j, trans) @ (coef * strength))[0].real
    assert err0 > 0 and abs(err0 / law0 - 1) < 0.05
    err = -transfer(zp, zm, g) @ binned - alpha
    if h == 0.05:
        law = -kernel_curvature(zp, zm, trans) @ (coef * strength)
        assert np.max(abs(err - law)) < 0.06 * np.max(abs(err))
    print(f"  h {h:.2f} eV: {err0/alpha0:.2e}, {law0/alpha0:.2e}, "
          f"{np.max(abs(err))/abs(alpha[top]):.2e}")


# --- correlation part of the screened interaction, HOMO-density element
def screened(pi):
    one = np.eye(len(pi))
    return L @ (np.linalg.solve(one - pi, L) - L) * HARTREE


def pi_from(k):
    return 2 * HARTREE * (B.T * k) @ B


points = (("w = 0", 0j, 0j),
          ("w = 3 eV", 3 + 1j * eta, -3 + 1j * eta),
          ("w = 20 eV", 20 + 1j * eta, -20 + 1j * eta),
          ("w = 10i eV", 10j, -10j))
results = {name: [] for name, _, _ in points}
for h in (0.2, 0.025):
    g = grid_for(h)
    w, th = hat_weights(trans, g)
    cols = np.flatnonzero(w.any(axis=0))
    spectral = np.zeros((len(cols), B.shape[1], B.shape[1]))
    for t in range(len(trans)):
        outer = np.outer(B[t], B[t])
        for k in np.flatnonzero(w[t, cols]):
            spectral[k] += w[t, cols[k]] * outer
    coef = h**2 * (1 / 12 + th * (1 - th) / 2)
    for name, p, m in points:
        H = transfer(p, m, g)[0, cols]
        pi_bin = 2 * HARTREE * np.tensordot(H, spectral, axes=1)
        pi_dir = pi_from(kernel(p, m, trans)[0])
        W_dir = screened(pi_dir)
        err = screened(pi_bin) - W_dir
        if name == "w = 0":
            assert err.real < 0
        if h == 0.025:
            y = np.linalg.solve(np.eye(len(pi_dir)) - pi_dir, L)
            dpi = pi_from(coef * kernel_curvature(p, m, trans)[0])
            assert abs(err - y @ dpi @ y * HARTREE) < 0.1 * abs(err)
        results[name].append((W_dir, err))
print("  HOMO element of W - v (eV): direct; |error| for h 0.2 and 0.025 eV")
for name, rows in results.items():
    val = rows[0][0]
    print(f"  {name}: {val.real:.4f} {val.imag:+.4f}i; "
          f"{abs(rows[0][1]):.2e}, {abs(rows[1][1]):.2e}")
W0 = results["w = 0"][0][0].real
print(f"  static element in hartree: {W0/HARTREE:.5f}")

print("checks complete")
```

It prints:

```
Single transition: energy 7.53 eV, h 0.2 eV, eta 0.5 eV, w 7.0 eV
  node 7.4 eV: weight 0.35, H = -1.02197-1.23208j 1/eV
  node 7.6 eV: weight 0.65, H = -1.04480-0.83407j 1/eV
  binned K -1.03681-0.97338j, direct K -1.06705-0.94416j 1/eV
  error 0.03024-0.02921j, leading law 0.02619-0.03123j 1/eV
  theta 0.0: error/(h^2 K'') = 0.0833 (h 0.01 eV)
  theta 0.3: error/(h^2 K'') = 0.1879 (h 0.01 eV)
  theta 0.5: error/(h^2 K'') = 0.2083 (h 0.01 eV)
  theta 0.8: error/(h^2 K'') = 0.1638 (h 0.01 eV)
  mean over theta: 0.1667
Worst-case error / bound at h 0.01 eV: 0.9996
h/eta for a 1 percent peak bound: 0.155
Error ratio on halving h: abrupt 1.994, graded 3.999
Dense Gaussian spectrum, eta = 0+, h 0.1 eV: error/(h^2 R'')
  node: real 0.1696, imaginary 0.0833
  midpoint: real 0.1637, imaginary 0.2082
Single pole on a node, eta = 0+: peak 15.71 (h 0.2 eV), 31.42 (h 0.1 eV) 1/eV
Rounding loss at |z| = 10000 eV, h 0.1 eV: relative 5e-05
Counts: 1000000 transitions, 1000 bins, 200 frequencies: direct 2.0e+08, binned 2.2e+06, ratio 91
Water: O-H 0.96 angstrom, angle 104.5 degrees, PBE/def2-SVP
  transitions 76, lowest 7.010 eV, highest 125.63 eV, fitting functions 76
  static polarizability 1.06814 angstrom^3 = 7.2082 bohr^3
  largest |alpha| on 0-40 eV, eta 0.5 eV: 2.7991 angstrom^3 at 13.2 eV
  relative errors: static, its leading law, real-axis maximum/peak
  h 0.40 eV: 2.68e-04, 2.67e-04, 1.40e-01
  h 0.20 eV: 6.53e-05, 6.53e-05, 5.27e-02
  h 0.10 eV: 1.25e-05, 1.25e-05, 8.76e-03
  h 0.05 eV: 3.82e-06, 3.82e-06, 2.84e-03
  HOMO element of W - v (eV): direct; |error| for h 0.2 and 0.025 eV
  w = 0: -5.6655 +0.0000i; 7.82e-05, 1.29e-06
  w = 3 eV: -5.7197 -0.0538i; 1.09e-04, 1.80e-06
  w = 20 eV: -4.1762 -0.5110i; 8.94e-04, 2.04e-05
  w = 10i eV: -5.2174 +0.0000i; 3.67e-06, 1.07e-07
  static element in hartree: -0.20820
checks complete
```
